# The Weaire–Thorpe Gap in Topologically Disordered Fourfold Networks

**Q:** Bloch's theorem needs a periodic lattice, and an amorphous dielectric has none. What do you have to work with instead?

**A:** The local bonding, in a model simple enough to be treated without a lattice. Take $N$ atoms, each with four orthonormal hybrid orbitals $|i,j\rangle$, where $i$ labels the atom and $j=1,\dots,4$ the hybrid. Every hybrid is paired with exactly one hybrid on another atom, and that pair is a bond. The Hamiltonian has two kinds of matrix element:

- $V_1$ between any two different hybrids of the same atom;
- $V_2$ between the two hybrids that form a bond.

All other elements vanish, and the energy of a single hybrid is the zero of energy. Both couplings are real and, for now, the same everywhere. This is the Weaire–Thorpe model. Electrons are independent, with two per spatial level.

**Q:** Why should two hybrids on one atom be coupled at all? They are orthogonal.

**A:** They are orthogonal, but they are not energy eigenstates of the atom. An sp$^3$ hybrid is $\tfrac12(s+\mathbf n_j\cdot\mathbf p)$, where $\mathbf n_j$ points to a corner of a tetrahedron and has components $\pm1$. Then $\mathbf n_j\cdot\mathbf n_j=3$ and $\mathbf n_j\cdot\mathbf n_k=-1$ for $j\neq k$, so

$$V_1=\tfrac14(E_s+\mathbf n_j\cdot\mathbf n_k\,E_p)=\tfrac14(E_s-E_p).$$

Since $s$ lies below $p$, $V_1$ is negative. It measures the energy cost of hybridization, while $V_2$ measures the strength of the bond.

**Q:** Where is the disorder in this Hamiltonian?

**A:** In the list of which hybrid is paired with which. Rings of any size may occur. To expose that, define the symmetric state of each atom and the projector on all such states,

$$|s_i\rangle=\tfrac12\sum_{j=1}^4|i,j\rangle,\qquad P=\sum_i|s_i\rangle\langle s_i| .$$

Any two hybrids of one atom, equal or different, have $\langle i,j|P|i,k\rangle=\tfrac14$. Hence $4P-1$ has zeros on the diagonal and ones between different hybrids of an atom, which is the pattern of the $V_1$ term. Let $B$ exchange the two hybrids of every bond. Then

$$H=V_1(4P-1)+V_2B,\qquad P^2=P,\quad B^2=1 .$$

The topology enters through $B$, but $B^2=1$ holds for every pairing.

**Q:** $P$ and $B$ do not commute, so you cannot add their eigenvalues.

**A:** I need only the lengths of vectors. Set $S=2P-1$. Its square is

$$S^2=4P^2-4P+1=4P-4P+1=1 .$$

Because $4P-1=2S+1$, the Hamiltonian becomes

$$H-V_1=V_2B+2V_1S .$$

Both $B$ and $S$ are Hermitian with unit square, so they preserve length: $\|B\psi\|^2=\langle\psi|B^2|\psi\rangle=\|\psi\|^2$, and likewise for $S$. The triangle inequality then gives, for every $\psi$,

$$\|(H-V_1)\psi\|\ \ge\ \|V_2B\psi\|-\|2V_1S\psi\|=(|V_2|-2|V_1|)\,\|\psi\| .$$

If $\psi$ is an eigenvector with energy $E$, the left side is $|E-V_1|\,\|\psi\|$. Therefore

$$|E-V_1|\ \ge\ \Delta,\qquad \Delta\equiv|V_2|-2|V_1| .$$

When $|V_2|>2|V_1|$, there is an empty window of width $2\Delta$ centred on $V_1$.

**Q:** Why did you centre it on $V_1$ and not on the hybrid energy?

**A:** The intra-atomic term has eigenvalues $3V_1$ (the $s$ level) and $-V_1$ (the three $p$ levels). Their midpoint is $V_1$, and measured from there the term has norm $2|V_1|$. Measured from zero its norm is $3|V_1|$, and the same argument would give the weaker half-width $|V_2|-3|V_1|$.

**Q:** An empty window is not yet a gap. All the levels might lie on one side of it, or the electrons might fill only part of a band.

**A:** That needs a separate count. Replace $V_1$ by $tV_1$ and let $t$ grow from 0 to 1 at fixed $V_2$. At $t=0$ each bond is a separate two-level system with states $(|a\rangle\pm|b\rangle)/\sqrt2$ and energies $\pm V_2$. There are $4N/2=2N$ bonds, hence $2N$ levels at $-|V_2|$ and $2N$ at $+|V_2|$.

For every $t$ the argument above gives

$$|E(t)-tV_1|\ge|V_2|-2t|V_1|\ge\Delta>0 .$$

The levels move continuously and none can cross the moving centre $tV_1$. At $t=1$ there are still $2N$ levels below the window and $2N$ above. Four electrons per atom make $4N$ electrons, which fill the lower $2N$ levels. So

$$E_{\rm gap}\ge 2(|V_2|-2|V_1|).$$

For $V_1\to0$ this becomes $2|V_2|$, the bonding–antibonding splitting of isolated bonds. The bound falls linearly to zero as $|V_2|$ approaches $2|V_1|$.

**Q:** Put numbers in, for something a process engineer would deposit.

**A:** Take parameters in the regime of dense, sp$^3$-rich tetrahedral amorphous carbon, a carbon-based dielectric film. The values are rough and round: an $s$–$p$ splitting of 8.0 eV and nearest-neighbour couplings $ss=-4.0$, $sp=4.5$, $pp\sigma=7.0$ and $pp\pi=-2.2$ eV at a bond length of 0.154 nm. Then $V_1=-8.0/4=-2.0$ eV.

For $V_2$, the two hybrids facing each other are $\tfrac12(s+\sqrt3\,p_\sigma)$ and $\tfrac12(s-\sqrt3\,p_\sigma)$, with both $p_\sigma$ orbitals pointing from the first atom to the second. The $s$–$p$ coupling is $+sp$ from the first atom's $s$ and $-sp$ from its $p_\sigma$, so

$$V_2=\tfrac14\left(ss-2\sqrt3\,sp-3\,pp\sigma\right)=\tfrac14(-4.0-15.59-21.0)=-10.147\ \text{eV}.$$

The ratio $|V_2|/|V_1|$ is 5.07, well above 2. The half-width is $\Delta=10.147-4.000=6.147$ eV, the window runs from $-8.147$ to $4.147$ eV, and the guaranteed gap is 12.29 eV. Digits beyond the first two serve to compare results within the model; they say nothing about a film.

**Q:** A lower bound can be far from the truth. How good is this one?

**A:** The full spectrum can be found. Let $M_{ik}$ be the number of bonds between atoms $i$ and $k$. Each bond contributes $\tfrac12\cdot\tfrac12$ to the element between symmetric states:

$$\langle s_i|B|s_k\rangle=\tfrac14M_{ik}.$$

Take an eigenvector of $M/4$ with eigenvalue $\varepsilon$ and form the normalized state $u=\sum_ic_i|s_i\rangle$. Then $Pu=u$ and $PBu=\varepsilon u$. A projection cannot lengthen a vector, so $-1\le\varepsilon\le1$.

Let $w=Bu$. The two operators act as

$$Bu=w,\quad Bw=u,\quad Su=u,\quad Sw=2PBu-w=2\varepsilon u-w .$$

Consequently

$$(H-V_1)u=2V_1u+V_2w,\qquad (H-V_1)w=(V_2+4V_1\varepsilon)u-2V_1w .$$

For $|\varepsilon|<1$, $u$ and $w$ are independent, and this is a $2\times2$ matrix with zero trace and determinant $-4V_1^2-V_2(V_2+4V_1\varepsilon)$. Its eigenvalues are opposite in sign, and their square is minus the determinant:

$$E=V_1\pm\sqrt{V_2^2+4V_1^2+4V_1V_2\varepsilon}.$$

For $\varepsilon=\pm1$ the projection of $Bu$ has full length, so $Bu=\pm u$. There is then one level, $E=3V_1\pm V_2$.

**Q:** That makes at most $2N$ levels. You have $4N$.

**A:** The rest are orthogonal to every $|s_i\rangle$ and every $B|s_i\rangle$. They satisfy $P\psi=0$ and $PB\psi=0$, conditions that $B$ preserves, so we can choose them with $B=\pm1$. They have $S=-1$, and

$$E=V_1-2V_1\pm V_2=-V_1\pm V_2 .$$

These are flat, $p$-like levels. Their two energies do not depend on the topology, but their numbers do. To count them, note that $B=+1$ and $B=-1$ each have $2N$ states. Every pair $u,w$ uses one of each, namely $u\pm w$. A state with $\varepsilon=1$ uses one with $B=+1$, and a state with $\varepsilon=-1$ uses one with $B=-1$. If $n_\pm$ is the number of eigenvalues $\varepsilon=\pm1$, then $N+n_-$ flat levels remain at $-V_1+V_2$ and $N+n_+$ at $-V_1-V_2$.

**Q:** So which levels form the edges?

**A:** Take both couplings negative, as in carbon. The flat level $-V_1+V_2$ lies at $V_2-2V_1=-\Delta$ from the centre. That is the lower edge of the window, and at least $N$ levels sit there in any network. The upper edge is set by the smallest square root, which belongs to the lowest eigenvalue $\varepsilon_{\min}$. Thus

$$E_{\rm gap}=|V_2|-2|V_1|+\sqrt{V_2^2+4V_1^2+4V_1V_2\,\varepsilon_{\min}} .$$

If both couplings are positive, the spectrum is inverted and the formula is unchanged. At $\varepsilon_{\min}=-1$ the root equals $|\Delta|$, so for $|V_2|>2|V_1|$ the bound is attained.

If the couplings have opposite signs, the bound is attained in every finite network. Each atom has four bonds, so equal $c_i$ give $\varepsilon=1$, and that level lies at distance $|2V_1+V_2|=\Delta$ from the centre. The flat level $-V_1-V_2$ lies at the same distance on the other side.

**Q:** What does $\varepsilon_{\min}=-1$ mean for the structure?

**A:** It requires the four neighbours' amplitudes to add up to $-4c_i$. Start from an atom with the largest $|c_i|$. No neighbour can exceed that size, so all four must have amplitude $-c_i$, and the argument repeats through the connected network. The sign alternates at every bond, which is consistent only if all rings are even. Conversely, if all rings are even, alternating amplitudes give $\varepsilon=-1$. For couplings of the same sign, a finite network therefore attains the bound only if some connected part of it has no odd rings.

Three periodic networks of 64 atoms, with the carbon couplings held fixed, show this. Diamond has even rings only. The other two come from diamond by random bond switches that keep four distinct neighbours per atom.

| Network | $\varepsilon_{\min}$ | Gap (eV) |
|---|---:|---:|
| diamond | $-1.0000$ | 12.29 |
| 5 switches | $-0.9369$ | 12.70 |
| 400 switches | $-0.8246$ | 13.36 |

For the last row the root is $\sqrt{102.96+16.00-81.18\times0.8246}=7.21$ eV, and $6.15+7.21=13.36$ eV. The filled edge stays at $-8.147$ eV in all three, while the empty edge rises from 4.147 to 5.213 eV. The switches may join distant atoms, so these networks test topology and are not structural models of a film. Each switched row is one draw at one size. Other random fourfold networks give gaps of about 13.0 to 13.5 eV at 64 atoms and about 13.1 to 13.3 eV at 216 to 1000 atoms. Five switches in a cell of 1000 atoms give 12.29 to 12.33 eV, at or close to the bound.

The window, the filling and the full list of levels were also tested by direct diagonalization. This covered five networks (these three and two more with 400 switches), all four sign choices of the carbon couplings, and the near-threshold pair $V_1=1.0$, $V_2=2.2$ eV. All agreed.

**Q:** Does the gap close as soon as $|V_2|$ drops below $2|V_1|$?

**A:** In diamond it does. With $V_1=-2$ and $V_2=-3$ eV, the inequality $\|2V_1S\psi\|-\|V_2B\psi\|\le\|(H-V_1)\psi\|$ still leaves a window, from $-3$ to $-1$ eV, but only $N$ levels lie below it. The next $N+1$ levels are the flat ones at $-V_1+V_2=-1$ eV. Filling $2N$ levels stops inside that degenerate set, and the computed gap is zero.

With odd rings in every connected part, $n_-=0$. If both couplings are negative, there are then exactly $N$ flat levels at $-V_1+V_2$, and $2N$ filled levels just exhaust them. If both are positive, the spectrum is inverted: these flat levels are the lowest empty ones, and the gap is the same. The root in the gap formula exceeds $2|V_1|-|V_2|$, so for couplings of the same sign a finite network keeps some gap. That gap need not survive in a large network: with five switches and $V_1=-2$, $V_2=-3$ eV it is about 0.6 eV for the 64-atom network in the table, while the median over draws falls from about 0.4 eV at 64 atoms to about 0.03 eV at 1000. For opposite signs, filling stops inside the $N+n_+$ flat levels at $-V_1-V_2$, and the gap is zero in every network. The condition $|V_2|>2|V_1|$ is sufficient for every topology, but it is not necessary for each one.

**Q:** Real disorder also stretches bonds. Your uniform $V_2$ is then gone.

**A:** Let each bond have its own coupling $V_b$, and let $\mathcal V$ be the full bond term. It sends each hybrid to its partner with factor $V_b$, so

$$\|\mathcal V\psi\|^2=\sum_aV_{b(a)}^2|\psi_a|^2\ge(\min|V_b|)^2\|\psi\|^2 .$$

The triangle inequality and the count by continuity go through as before, provided $\min|V_b|>2|V_1|$:

$$E_{\rm gap}\ge2(\min|V_b|-2|V_1|).$$

As an illustration, let the bond lengths in the 400-switch network vary at random within $\pm5\,\%$, with $V_b$ taken to fall as the inverse square of the length. The weakest coupling drawn is 9.212 eV, which guarantees $2(9.212-4.000)=10.42$ eV, or 1.87 eV less than with uniform bonds. The computed gap falls by 0.90 eV, from 13.36 to 12.46 eV. In this one draw the gap lost about half as much as the guarantee.

**Q:** And a missing bond? I would expect a trap there.

**A:** There the theorem fails, because a hybrid without a partner breaks $B^2=1$. Cut the bond between hybrids $a$ and $b$ and call the new Hamiltonian $H'$. Each dangling hybrid now couples only to the three others on its atom, so $\|H'a\|=\|H'b\|=\sqrt3\,|V_1|$. The two atoms differ, so $H'a$ and $H'b$ are orthogonal, and every normalized combination $\phi$ of $a$ and $b$ has $\|H'\phi\|=\sqrt3\,|V_1|$.

Suppose fewer than two levels lay within $\sqrt3|V_1|$ of zero. Some $\phi$ would then be orthogonal to the one exception and would have $\|H'\phi\|>\sqrt3|V_1|$, a contradiction. So there are at least two. They lie inside the window if $\sqrt3|V_1|$ is less than the distance from zero to the nearer edge, $\Delta-|V_1|$:

$$|V_2|>(3+\sqrt3)|V_1| .$$

There are also at most two. Cutting the bond adds $-V_2(|a\rangle\langle b|+|b\rangle\langle a|)$, which has one positive and one negative eigenvalue. The positive part can lift at most one level past a given energy, and the negative part can lower at most one. One level therefore comes from each side.

For the carbon couplings used here, $3.46<4.15$ eV, so the condition holds. The margin is small: the ratio $|V_2|/|V_1|$ is 5.07 against 4.73, and an $s$–$p$ splitting larger by 10 % would bring it to 4.61. One cut bond was tested in each of the five networks, and each had exactly two levels in the window. In the 400-switch network they lie at $-0.007$ and $0.008$ eV.

**Q:** That is far closer to zero than your 3.46 eV.

**A:** The leading shift cancels when $|V_1/V_2|$ is small. To second order in $V_1$, a dangling hybrid is pushed by the bonding and antibonding levels of its three back bonds. Each of these levels has weight one half on the neighbouring hybrid, so

$$\delta E=3V_1^2\cdot\tfrac12\left(\frac1{0-V_2}+\frac1{0+V_2}\right)=0 .$$

The second-order coupling between the two dangling hybrids also vanishes if their atoms share no other bond, as in the networks here, where every atom has four distinct neighbours. What remains is of higher order in $V_1/V_2$ and depends on the rings near the cut. The values $-0.007$ and $0.008$ eV belong to one bond; in random networks of the same size, other cuts put levels up to about 0.15 eV from zero, the largest for bonds in three-membered rings. With the carbon couplings, the two levels in the 400-switch network are about 8.1 eV above the filled edge and 5.2 eV below the empty edge of the uncut network. These distances belong to the two-coupling model. With all nearest-neighbour $s$–$p$ couplings restored, as in the next answer, a cut bond in diamond gives two levels near 0.6 eV, only about 2 eV above the filled edge at $-1.47$ eV. For larger $|V_1/V_2|$ neither the expansion nor this example fixes their position. Once $|V_2|$ falls below $(3+\sqrt3)|V_1|$, the argument no longer ensures that they lie in the window.

**Q:** I still cannot accept 12 eV for carbon.

**A:** Nor should you. Diamond has a measured gap of roughly 5.5 eV, and tetrahedral amorphous carbon has a smaller one, roughly 2 to 3 eV. The model gap is far from both. For diamond with the parameters used here, most of the excess comes from the couplings that were set to zero. The share depends on the parameters, and with the other values fixed it falls below half once $pp\sigma$ reaches about 8.1 eV, only some 16 % above the value used.

If an extra term $W$ is added to $H$, the triangle inequality reduces the half-width to $\Delta-\|W\|$. Restoring all nearest-neighbour $s$–$p$ couplings in diamond gives $\|W\|=6.68$ eV, more than $\Delta=6.15$ eV. With this split of $H$ the bound guarantees nothing. A different split, with a bond term of 30 eV and the centre at 2.0 eV, does leave a window, but the norm of its remainder needs the same band calculation as the gap itself, so the gap must be computed. It comes out at 6.93 eV on the sampled wavevectors, against 12.29 eV for the model with the same $V_1$ and $V_2$.

The cause can be seen at zero wavevector. There the coupling of like $p$ orbitals, summed over four neighbours with squared direction cosines $\tfrac13$, is

$$\tfrac43(pp\sigma+2\,pp\pi)=\tfrac43(7.0-4.4)=3.47\ \text{eV},$$

while the model has $|V_2|=10.15$ eV in its place. The $p$ levels lie at $2.00\pm3.47$ eV. Their splitting is the 6.93 eV gap, and the filled edge has risen from $-8.15$ to $-1.47$ eV. The empty edge changes character: in the model it is the antibonding $s$ level at 4.15 eV, which moves up to 10.0 eV, while the antibonding $p$ level comes down from 12.15 to 5.47 eV. This gap is a difference of rough numbers: a 10 % change in $pp\sigma$ moves it by about 1.9 eV, and a 10 % change in $pp\pi$ by about 1.2 eV. Both edges lie at zero wavevector, so this gap is direct. The measured gap of diamond is indirect, with the conduction minimum away from zero wavevector, which this nearest-neighbour $s$–$p$ model does not reproduce; the comparison with 5.5 eV is therefore only rough.

**Q:** That still leaves the amorphous film well below diamond.

**A:** A real film also breaks the assumption of fourfold coordination. A threefold atom keeps a $p$ orbital at $-V_1=2.0$ eV outside the bonding plane. Two such neighbours, with $pp\pi=-2.2$ eV, give levels at $-0.2$ and 4.2 eV. Their splitting of 4.4 eV is well below the 6.93 eV above. This is an estimate for one isolated pair at the single-bond length. A shorter bond would increase the splitting, while coupling to the fourfold neighbours lowers it: a planar pair embedded in diamond with all nearest-neighbour $s$–$p$ couplings splits by about 3.8 eV. The pair alone does not reach the 2 to 3 eV of the film. Some larger groups of threefold atoms split less: an open chain of four gives 2.7 eV with the same coupling. The shape matters, however: a six-membered ring still gives 4.4 eV, and a chain of three leaves a non-bonding level at 2.0 eV. The estimate shows the direction of the effect, not the gap of a film.

The choice of material has limits too. Tetrahedral amorphous carbon is not itself a low-k film. Porous organosilicates, which are, contain twofold oxygen and lie outside the theorem. Electron interaction beyond the fixed parameters is also left out.

**Q:** What about the conditions of use, heat and high field?

**A:** At a processing temperature of 400 °C the thermal energy is 0.058 eV. That is small beside the carbon gaps above, including the rough 2 to 3 eV of the real film. It would not be small near the threshold, where the gap can vanish.

A field is different in kind. At 10 MV/cm, which is 1 V/nm, the energy drop along a 0.154 nm bond is 0.154 eV, a small local perturbation. But the drops add up across the film, so the norm of the field term grows with thickness. Over 12.3 nm the tilt equals the guaranteed gap, and over 6.9 nm it equals the gap of the fuller diamond calculation. For the rough 2 to 3 eV of the real film the length is only 2 to 3 nm. A field of 10 MV/cm is at the scale of dielectric breakdown, so it is an extreme case and not a routine operating field; breakdown lies outside the model.

In a sufficiently thick film at this field, filled levels on one side are at the same energy as empty levels on the other. The lengths above mark the onset only roughly: the actual gap can exceed the bound, and in a (001) slab of the model diamond network the overlap begins between about 12.6 and 13.0 nm, depending on how the surfaces are terminated, not at 12.3 nm. The gap then holds only locally, and tunnelling between the two sides is allowed by energy. How fast it proceeds is a question about decay lengths. At zero field the same inequality limits them. Weight each amplitude by $e^{\kappa r}$, with $r$ the number of bonds from a chosen atom. Then $S$ is unchanged and $B$ shortens a vector by at most the factor $e^{-\kappa}$, so at an energy $E$ inside the window amplitudes decay at least as $e^{-\kappa r}$ for any $\kappa<\ln\left[|V_2|/(2|V_1|+|E-V_1|)\right]$. At the centre of the window this is 0.93 per bond for the carbon couplings, a value attained along (001) in the model diamond network. A tunnelling rate in a field, or for a real film with its smaller gap, is not computed here. The parameters and the main results are listed in the numerical output below.

## Values computed for the example and the checks

```
s-p splitting = 8.0 eV
ss, sp, pp-sigma, pp-pi couplings = -4.0, 4.5, 7.0, -2.2 eV
bond length = 0.154 nm
V1 = -2.000 eV
V2 = -10.147 eV
ratio |V2|/|V1| = 5.074
guaranteed window = -8.147 to 4.147 eV
guaranteed gap = 12.294 eV
atoms per network = 64, levels = 256
diamond: lowest eps = -1.0000
diamond: filled edge = -8.147 eV, empty edge = 4.147 eV, gap = 12.294 eV
5 switches: lowest eps = -0.9369
5 switches: filled edge = -8.147 eV, empty edge = 4.550 eV, gap = 12.697 eV
400 switches: lowest eps = -0.8246
400 switches: filled edge = -8.147 eV, empty edge = 5.213 eV, gap = 13.360 eV
diamond network, V1 = -2 eV, V2 = -3 eV: gap = 0.000 eV
bond-length spread = +/-5 %
smallest |V2| with spread = 9.212 eV
guaranteed gap with spread = 10.423 eV
computed gap with spread = 12.460 eV
cut bond, 400 switches: levels in window = -0.007, 0.008 eV
cut bond: allowed distance from zero = 3.464 eV
diamond bands, model couplings only: gap = 12.294 eV
diamond bands, all nearest-neighbour s-p couplings: gap = 6.933 eV
norm of neglected couplings = 6.680 eV
half of guaranteed gap = 6.147 eV
pair of threefold atoms: pi levels = -0.20, 4.20 eV, splitting = 4.40 eV
thermal energy at 400 C = 0.058 eV
field = 10 MV/cm, energy drop along one bond = 0.154 eV
tilt length for the s-p model gap = 6.93 nm
tilt length for the guaranteed gap = 12.29 nm
```
